**Pi phase shift and free-carrier loss in a silicon modulator**

The program evaluates the length L_pi = lambda/(2 Gamma |dn|) and the loss 10 log10(e) Gamma dalpha L_pi for a silicon phase shifter at 1.55 micrometres. Here lambda is the vacuum wavelength, Gamma is the derivative of the mode index with respect to the index of the carrier region, and dn and dalpha are the index and absorption changes from the empirical Soref-Bennett fit, which is taken as an input. It asserts that the first-order Drude formulas agree within 0.1 percent with a numerically integrated equation of motion for a driven, damped carrier. It also asserts that length and loss agree within 0.5 percent with complex modes of a layered slab, solved without perturbation theory for Gamma = 0.80 and 0.40. A last assertion compares the numerical logarithmic slope, d ln(loss)/d ln(density), with 0.2 times the hole share of the index change. For 5e17 pairs per cubic centimetre and Gamma = 0.80 the output gives 581 micrometres and 1.46 dB. Halving Gamma doubles the length and leaves the loss at 1.46 dB.

## Numerical check

```python
"""
Result under test: a silicon phase shifter with injected pair density N and
modal overlap Gamma reaches a pi phase shift at
    L_pi = lambda / (2 Gamma |dn|)
with free-carrier loss
    loss_dB = 10 log10(e) Gamma dalpha L_pi   (Gamma cancels).
dn, dalpha : index and power-absorption change of silicon (Soref-Bennett fit,
             1.55 micrometres, densities in cm^-3, absorption in cm^-1)
Gamma      : derivative of mode index with respect to carrier-region index
Fields vary as exp(i(beta z - omega t)); positive imaginary index is loss.
The formulas are checked against exact complex modes of a layered slab, and
the Drude formulas against a numerically integrated equation of motion.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 30
wavelength_um = 1.55
pair_density = 5e17          # cm^-3
overlap = 0.80
n_si, n_oxide = 3.48, 1.44
half_core = 0.110            # micrometres
k0 = 2 * np.pi / wavelength_um
db_per_neper = 10 * np.log10(np.e)


def index_parts(density):
    """Electron and hole index changes from the empirical fit."""
    return -8.8e-22 * density, -8.5e-18 * density**0.8


def absorption_parts(density):
    """Electron and hole absorption changes in cm^-1."""
    return 8.5e-18 * density, 6.0e-18 * density


def pi_length_um(density, gamma):
    return wavelength_um / (2 * gamma * abs(sum(index_parts(density))))


def pi_loss_db(density, gamma):
    length_cm = pi_length_um(density, gamma) * 1e-4
    return db_per_neper * gamma * sum(absorption_parts(density)) * length_cm


dn_e, dn_h = index_parts(pair_density)
da_e, da_h = absorption_parts(pair_density)
dn, dalpha = dn_e + dn_h, da_e + da_h
dkappa = dalpha * 1e-4 * wavelength_um / (4 * np.pi)
length = pi_length_um(pair_density, overlap)
loss = pi_loss_db(pair_density, overlap)

# Drude model: formulas against the integrated motion of a driven carrier
omega = 2 * np.pi * const.c / (wavelength_um * 1e-6)


def driven_amplitude(damping):
    """Complex steady amplitude of x'' + damping x' = cos(t)."""
    periods, kept, samples = 80, 4, 64
    end = 2 * np.pi * periods
    start = 2 * np.pi * (periods - kept)
    times = start + 2 * np.pi * np.arange(kept * samples) / samples
    sol = solve_ivp(lambda t, y: [y[1], np.cos(t) - damping * y[1]],
                    (0, end), [0.0, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-11)
    assert sol.success
    return 2 * np.mean(sol.y[0] * np.exp(1j * times))


drude = {}
for name, mass, fitted_alpha in (("electron", 0.26, da_e),
                                 ("hole", 0.39, da_h)):
    strength = (pair_density * 1e6 * const.e**2
                / (const.epsilon_0 * mass * const.m_e * omega**2))
    # damping g that reproduces the fitted absorption: g/(1+g^2) = y
    y = fitted_alpha * 100 * n_si * const.c / (omega * strength)
    g = (1 - np.sqrt(1 - 4 * y**2)) / (2 * y)
    dn_formula = -strength / (2 * n_si * (1 + g**2))
    alpha_formula = omega / const.c * strength * g / (n_si * (1 + g**2))
    full_index = np.sqrt(n_si**2 + strength * driven_amplitude(g))
    dn_motion = full_index.real - n_si
    alpha_motion = 2 * omega / const.c * full_index.imag
    # the formulas omit terms of second order in the permittivity change
    assert abs(dn_motion / dn_formula - 1) < 1e-3
    assert abs(alpha_motion / alpha_formula - 1) < 1e-3
    drude[name] = (mass, dn_formula, 1e15 / (omega * g), g)


# Exact even TE mode of a slab whose central stripe has its own index
def mode_index(stripe_index, half_stripe, guesses):
    def mismatch(neff):
        inner = k0 * mp.sqrt(stripe_index**2 - neff**2)
        outer = k0 * mp.sqrt(n_si**2 - neff**2)
        decay = k0 * mp.sqrt(neff**2 - n_oxide**2)
        field = mp.cos(inner * half_stripe)
        slope = -inner * mp.sin(inner * half_stripe)
        arg = outer * (half_core - half_stripe)
        edge_field = field * mp.cos(arg) + slope * mp.sin(arg) / outer
        edge_slope = slope * mp.cos(arg) - outer * field * mp.sin(arg)
        return (edge_slope + decay * edge_field) / k0
    return mp.findroot(mismatch, guesses, solver="secant")


neff0 = float(mp.re(mode_index(mp.mpf(n_si), 0.05, (2.80, 2.85))))
assert n_oxide < neff0 < n_si
k_core = k0 * np.sqrt(n_si**2 - neff0**2)
decay0 = k0 * np.sqrt(neff0**2 - n_oxide**2)


def power_fraction(half_stripe):
    """Fraction of integrated squared field inside the stripe."""
    def core(x):
        return np.cos(k_core * x)**2

    def clad(x):
        return core(half_core) * np.exp(-2 * decay0 * (x - half_core))
    total = quad(core, 0, half_core)[0] + quad(clad, half_core, 3.0)[0]
    return quad(core, 0, half_stripe)[0] / total


def stripe_for(gamma):
    return brentq(lambda a: n_si / neff0 * power_fraction(a) - gamma,
                  0.005, half_core)


slab = {}
for gamma in (overlap, 0.40):
    half_stripe = stripe_for(gamma)
    bare = mode_index(mp.mpf(n_si), half_stripe, (2.80, 2.85))
    loaded = mode_index(mp.mpc(n_si + dn, dkappa), half_stripe,
                        (bare, bare + mp.mpc(-1e-3, 1e-4)))
    shift = complex(loaded - bare)
    exact_length = np.pi / (k0 * abs(shift.real))
    exact_loss = db_per_neper * 2 * k0 * shift.imag * exact_length
    # first-order perturbation theory: relative error of order dn
    assert shift.real < 0 < shift.imag
    assert abs(exact_length / pi_length_um(pair_density, gamma) - 1) < 5e-3
    assert abs(exact_loss / loss - 1) < 5e-3
    phase = k0 * shift.real * pi_length_um(pair_density, gamma)
    slab[gamma] = (2000 * half_stripe, shift, exact_length, exact_loss, phase)

# Density dependence: logarithmic slope against the hole-share formula
step = 1e-3
slope = (np.log(pi_loss_db(pair_density * np.exp(step), overlap))
         - np.log(pi_loss_db(pair_density * np.exp(-step), overlap))) / (2*step)
hole_share = dn_h / dn
assert abs(slope - 0.2 * hole_share) < 1e-6

print(f"wavelength: {wavelength_um:.2f} um")
print(f"injected pair density: {pair_density:.1e} cm^-3")
print(f"modal overlap Gamma: {overlap:.2f}")
print(f"index change, electrons: {dn_e:.3e}")
print(f"index change, holes: {dn_h:.3e}")
print(f"index change, total: {dn:.3e}")
print(f"absorption, electrons: {da_e:.2f} cm^-1")
print(f"absorption, holes: {da_h:.2f} cm^-1")
print(f"absorption, total: {dalpha:.2f} cm^-1")
print(f"imaginary index change: {dkappa:.3e}")
print(f"modal index change: {overlap * dn:.3e}")
print(f"modal absorption: {overlap * dalpha:.2f} cm^-1")
print(f"pi length: {length:.1f} um = {length / 1000:.3f} mm")
print(f"modal absorption times length: {overlap*dalpha*length*1e-4:.4f}")
print(f"free-carrier loss at pi length: {loss:.3f} dB")
print(f"transmitted power fraction: {10**(-loss / 10):.3f}")
print(f"angular frequency: {omega:.4e} rad/s")
for name, (mass, dn_d, tau, g) in drude.items():
    print(f"Drude {name} mass: {mass:.2f} electron masses")
    print(f"Drude {name} index change: {dn_d:.3e}")
    print(f"Drude {name} effective scattering time: {tau:.2f} fs")
    print(f"Drude {name} damping ratio g: {g:.4f}")
drude_total = sum(v[1] for v in drude.values())
print(f"Drude total index change: {drude_total:.3e}")
print(f"Drude total over fitted total: {drude_total / dn:.3f}")
print(f"slab indices, silicon and oxide: {n_si:.2f}, {n_oxide:.2f}")
print(f"slab thickness: {2000 * half_core:.0f} nm")
print(f"slab mode index without carriers: {neff0:.4f}")
for gamma, (width, shift, ex_len, ex_loss, phase) in slab.items():
    print(f"slab Gamma {gamma:.2f}: stripe width {width:.1f} nm")
    print(f"  power fraction in stripe: {power_fraction(width/2000):.3f}")
    print(f"  exact mode index shift, real: {shift.real:.4e}")
    print(f"  exact mode index shift, imaginary: {shift.imag:.4e}")
    print(f"  exact pi length: {ex_len:.1f} um")
    print(f"  exact loss at pi: {ex_loss:.3f} dB")
    print(f"  exact phase at formula length: {phase / np.pi:.4f} pi")
print("pi length if 0.80 were the slab power fraction: "
      f"{length * neff0 / n_si:.1f} um")
print(f"hole share of index change: {hole_share:.3f}")
print(f"logarithmic slope of loss with density: {slope:.3f}")
for density in (1e17, 5e17, 1e18):
    print(f"density {density:.0e} cm^-3: pi length "
          f"{pi_length_um(density, overlap):.1f} um, loss "
          f"{pi_loss_db(density, overlap):.3f} dB")
print("every check passed")
```

Printed output:

```
wavelength: 1.55 um
injected pair density: 5.0e+17 cm^-3
modal overlap Gamma: 0.80
index change, electrons: -4.400e-04
index change, holes: -1.226e-03
index change, total: -1.666e-03
absorption, electrons: 4.25 cm^-1
absorption, holes: 3.00 cm^-1
absorption, total: 7.25 cm^-1
imaginary index change: 8.943e-05
modal index change: -1.333e-03
modal absorption: 5.80 cm^-1
pi length: 581.4 um = 0.581 mm
modal absorption times length: 0.3372
free-carrier loss at pi length: 1.464 dB
transmitted power fraction: 0.714
angular frequency: 1.2153e+15 rad/s
Drude electron mass: 0.26 electron masses
Drude electron index change: -5.908e-04
Drude electron effective scattering time: 9.27 fs
Drude electron damping ratio g: 0.0887
Drude hole mass: 0.39 electron masses
Drude hole index change: -3.935e-04
Drude hole effective scattering time: 8.75 fs
Drude hole damping ratio g: 0.0940
Drude total index change: -9.843e-04
Drude total over fitted total: 0.591
slab indices, silicon and oxide: 3.48, 1.44
slab thickness: 220 nm
slab mode index without carriers: 2.8514
slab Gamma 0.80: stripe width 157.4 nm
  power fraction in stripe: 0.655
  exact mode index shift, real: -1.3328e-03
  exact mode index shift, imaginary: 7.1515e-05
  exact pi length: 581.5 um
  exact loss at pi: 1.464 dB
  exact phase at formula length: -0.9998 pi
slab Gamma 0.40: stripe width 70.8 nm
  power fraction in stripe: 0.328
  exact mode index shift, real: -6.6631e-04
  exact mode index shift, imaginary: 3.5748e-05
  exact pi length: 1163.1 um
  exact loss at pi: 1.464 dB
  exact phase at formula length: -0.9997 pi
pi length if 0.80 were the slab power fraction: 476.4 um
hole share of index change: 0.736
logarithmic slope of loss with density: 0.147
density 1e+17 cm^-3: pi length 2272.0 um, loss 1.145 dB
density 5e+17 cm^-3: pi length 581.4 um, loss 1.464 dB
density 1e+18 cm^-3: pi length 321.3 um, loss 1.619 dB
every check passed
```
